# Surface Free Energy of a Nonstoichiometric Oxide Slab and Its Oxygen Window: verification in Python

```python
"""Surface free energy of a nonstoichiometric oxide slab, tested on SnO2(110).

Result under test, for a slab with two equal faces of area A:
  gamma = [G_slab - N_Sn*g_ox - (N_O - 2*N_Sn)*mu_O] / (2A)
  d(gamma)/d(mu_O) at fixed T = -(N_O - 2*N_Sn)/(2A) = -(oxygen excess per area)
and the bulk oxide is stable against metal and lower oxides SnO_y when
  mu_O >= max over y of (g_ox - g_y)/(2 - y).
G_slab: slab free energy; g_ox: bulk free energy per SnO2; N: atom numbers;
dmu: mu_O minus half the ground-state energy of O2.
Energies in eV, lengths in nm, temperature in K, pressure in Torr.
The energy model counts Sn-O bonds on the rutile lattice; parameters are rough.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, linprog
from scipy.special import logsumexp

EV = const.e
KB = const.k / EV
TORR = const.torr
U = const.atomic_mass

# Rough, rounded parameters in the regime of SnO2
LAT_A, LAT_C, O_PARAM = 0.474, 0.319, 0.306
BOND = 2.4            # energy of one Sn-O bond
D_O2 = 5.2            # bond energy of O2 from its ground state
COH_SN = 3.2          # cohesive energy of tin
H_SNO = -2.9          # formation energy of solid SnO
TEMP = 1000.0
CUTOFF = 0.25         # largest Sn-O distance counted as a bond

BASIS = [("Sn", (0, 0, 0)), ("Sn", (.5, .5, .5)),
         ("O", (O_PARAM, O_PARAM, 0)), ("O", (-O_PARAM, -O_PARAM, 0)),
         ("O", (.5 + O_PARAM, .5 - O_PARAM, .5)),
         ("O", (.5 - O_PARAM, .5 + O_PARAM, .5))]
WIDTH = np.sqrt(2) * LAT_A
SPACING = LAT_A / np.sqrt(2)
AREA = WIDTH * LAT_C


def bond_matrix(tin, oxygen, translations):
    """Number of bonds between each Sn and each O, periodic images included."""
    count = np.zeros((len(tin), len(oxygen)), dtype=int)
    for shift in translations:
        dist = np.linalg.norm(tin[:, None] - oxygen[None] - shift, axis=2)
        count += dist < CUTOFF
    return count


def bulk_bonds_per_formula():
    scale = np.array([LAT_A, LAT_A, LAT_C])
    tin = np.array([r for s, r in BASIS if s == "Sn"]) * scale
    oxygen = np.array([r for s, r in BASIS if s == "O"]) * scale
    shifts = [np.array(v) * scale
              for v in itertools.product(range(-2, 3), repeat=3)]
    return bond_matrix(tin, oxygen, shifts).sum() / len(tin)


def build_slab(layers, cut_bottom, cut_top):
    """(110) slab; cuts are distances beyond the outermost Sn planes."""
    atoms = {"Sn": [], "O": []}
    top = (layers - 1) * SPACING + cut_top
    for i, j, k in itertools.product(range(-7, 8), range(-7, 8), range(-2, 3)):
        for species, (fx, fy, fz) in BASIS:
            x, y, t = (fx + i) * LAT_A, (fy + j) * LAT_A, (fz + k) * LAT_C
            s, z = (x - y) / np.sqrt(2), (x + y) / np.sqrt(2)
            if (-0.01 <= s < WIDTH - 0.01 and -0.01 <= t < LAT_C - 0.01
                    and -cut_bottom < z < top):
                atoms[species].append((s, t, z))
    return np.array(atoms["Sn"]), np.array(atoms["O"])


def plane_shifts(repeat=1):
    return [np.array([i * WIDTH, j * repeat * LAT_C, 0.0])
            for i in (-1, 0, 1) for j in (-1, 0, 1)]


def slab_data(layers, cut_bottom, cut_top):
    tin, oxygen = build_slab(layers, cut_bottom, cut_top)
    bonds = bond_matrix(tin, oxygen, plane_shifts()).sum()
    return len(tin), len(oxygen), -BOND * bonds


bulk_bonds = bulk_bonds_per_formula()
g_ox = -BOND * bulk_bonds
h_ox = g_ox + D_O2 + COH_SN


def gamma_line(data, dmu):
    n_tin, n_oxy, energy = data
    mu_abs = -D_O2 / 2 + dmu
    return (energy - n_tin * g_ox - (n_oxy - 2 * n_tin) * mu_abs) / (2 * AREA)


# ---- Three terminations; gamma without using the bulk energy ----
CUTS = {"reduced": 0.05, "stoichiometric": SPACING / 2, "oxidised": 0.25}
slabs = {name: slab_data(3, c, c) for name, c in CUTS.items()}
excess = {name: (d[1] - 2 * d[0]) / (2 * AREA) for name, d in slabs.items()}


def gamma_from_thickness(cut, dmu):
    series = [slab_data(n, cut, cut) for n in (2, 3, 4, 5)]
    n_tin = [d[0] for d in series]
    grand = [d[2] - (-D_O2 / 2 + dmu) * d[1] for d in series]
    return np.polyfit(n_tin, grand, 1)[1] / (2 * AREA)


for name, cut in CUTS.items():
    values = [gamma_from_thickness(cut, m) for m in (-2.0, -1.0)]
    assert abs(values[0] - gamma_line(slabs[name], -2.0)) < 1e-8
    assert abs((values[1] - values[0]) + excess[name]) < 1e-8
assert excess["reduced"] < 0 < excess["oxidised"]
assert abs(excess["stoichiometric"]) < 1e-12

# Unequal faces give the average of the two surface free energies
mixed = slab_data(3, CUTS["reduced"], CUTS["stoichiometric"])
average = (gamma_line(slabs["reduced"], -1.5)
           + gamma_line(slabs["stoichiometric"], -1.5)) / 2
assert abs(gamma_line(mixed, -1.5) - average) < 1e-9

# ---- Crossings of the lines, compared with counting broken bonds ----
def crossing(first, second):
    return brentq(lambda m: gamma_line(slabs[first], m)
                  - gamma_line(slabs[second], m), -10, 10)


onset = crossing("reduced", "stoichiometric")
second_crossing = crossing("stoichiometric", "oxidised")
vacancy_energy = 2 * BOND - D_O2 / 2
assert abs(onset + vacancy_energy) < 1e-9
assert abs(second_crossing - (D_O2 / 2 - BOND)) < 1e-9

# ---- Bulk limits from the lowest free energy of a phase mixture ----
def mixture_energy(n_oxygen, h_suboxide, gas_dmu):
    """Lowest free energy of one Sn and n_oxygen O; Sn, SnO, SnO2, gas."""
    result = linprog([0.0, h_suboxide, h_ox, gas_dmu],
                     A_eq=[[1, 1, 1, 0], [0, 1, 2, 1]], b_eq=[1, n_oxygen],
                     bounds=[(0, None)] * 4, method="highs")
    assert result.success
    return result.fun


def lower_bound(h_suboxide):
    return max(h_ox / 2, h_ox - h_suboxide)


# ---- Ideal diatomic gas, chemical potential from its ground state ----
def gas_mu(temp, pressure, mass, inertia, sym, quantum, spin):
    kt = const.k * temp
    trans = (2 * np.pi * mass * kt / const.h**2)**1.5 * kt / (pressure * TORR)
    rot = 2 * inertia * kt / (const.hbar**2 * sym)
    vib = 1 / (1 - np.exp(-quantum / (KB * temp)))
    return -KB * temp * np.log(trans * rot * vib * spin)


def inertia_of(m1, m2, length):
    return m1 * m2 / (m1 + m2) * U * (length * 1e-9)**2


O2_GAS = (32 * U, inertia_of(16, 16, 0.121), 2, 0.20, 3)
SNO_GAS = (135 * U, inertia_of(119, 16, 0.183), 1, 0.10, 1)


def dmu_oxygen(temp, pressure):
    return gas_mu(temp, pressure, *O2_GAS) / 2


def oxygen_pressure(temp, dmu):
    return np.exp(brentq(lambda x: dmu_oxygen(temp, np.exp(x)) - dmu,
                         -300, 150))


levels = np.arange(1, 400, 2)
rot_const = const.hbar**2 / (2 * O2_GAS[1])
rotor_sum = np.sum((2 * levels + 1) * np.exp(
    -rot_const * levels * (levels + 1) / (const.k * TEMP)))
rotor_classical = const.k * TEMP / (2 * rot_const)
assert abs(rotor_sum / rotor_classical - 1) < 5e-3  # classical-limit error
step = 0.1
slope_t = (gas_mu(TEMP + step, 760, *O2_GAS)
           - gas_mu(TEMP - step, 760, *O2_GAS)) / (2 * step)
enthalpy = gas_mu(TEMP, 760, *O2_GAS) - TEMP * slope_t
expected = 3.5 * KB * TEMP + 0.20 / (np.exp(0.20 / (KB * TEMP)) - 1)
assert abs(enthalpy - expected) < 1e-5

gas_top = dmu_oxygen(TEMP, 760.0)
delta = 0.1
for h_sub in (H_SNO, -3.4):      # the second value makes the suboxide stable
    for gas in (0.0, gas_top):
        centre = mixture_energy(2.0, h_sub, gas)
        left = (centre - mixture_energy(2 - delta, h_sub, gas)) / delta
        right = (mixture_energy(2 + delta, h_sub, gas) - centre) / delta
        assert abs(left - lower_bound(h_sub)) < 1e-6
        assert abs(right - gas) < 1e-6
low = lower_bound(H_SNO)
assert low < onset < 0 < second_crossing

# ---- Fluctuating composition: all occupations of bridging sites ----
REPEAT = 4
tin1, oxy1 = build_slab(2, SPACING / 2, SPACING / 2)
offsets = [np.array([0, n * LAT_C, 0]) for n in range(REPEAT)]
tin_big = np.vstack([tin1 + v for v in offsets])
oxy_big = np.vstack([oxy1 + v for v in offsets])
bonds_big = bond_matrix(tin_big, oxy_big, plane_shifts(REPEAT))
rows = [np.where(oxy_big[:, 2] < -0.05)[0],
        np.where(oxy_big[:, 2] > SPACING + 0.05)[0]]
rows = [r[np.argsort(oxy_big[r, 1])] for r in rows]
assert all(len(r) == REPEAT for r in rows)
base_energy, excess_atoms, vacancy_pairs = [], [], []
for bits in itertools.product((0, 1), repeat=2 * REPEAT):
    vacant = np.array(bits).reshape(2, REPEAT)
    present = np.ones(len(oxy_big), dtype=bool)
    for row, flags in zip(rows, vacant):
        present[row[flags == 1]] = False
    base_energy.append(-BOND * bonds_big[:, present].sum())
    excess_atoms.append(present.sum() - 2 * len(tin_big))
    vacancy_pairs.append((vacant * np.roll(vacant, 1, axis=1)).sum())
base_energy = np.array(base_energy)
excess_atoms = np.array(excess_atoms)
vacancy_pairs = np.array(vacancy_pairs)
KT = KB * TEMP
AREA_BIG = 2 * REPEAT * AREA


def ensemble(dmu, repulsion):
    """gamma, mean excess and variance of the excess in the supercell."""
    weight = -(base_energy + repulsion * vacancy_pairs - len(tin_big) * g_ox
               - excess_atoms * (-D_O2 / 2 + dmu)) / KT
    log_sum = logsumexp(weight)
    prob = np.exp(weight - log_sum)
    mean = prob @ excess_atoms
    return (-KT * log_sum / AREA_BIG, mean,
            prob @ (excess_atoms - mean)**2)


REPULSION = 0.1
for m in (onset - 0.15, onset, onset + 0.1):
    h = 1e-4
    slope = (ensemble(m + h, REPULSION)[0]
             - ensemble(m - h, REPULSION)[0]) / (2 * h)
    g0, mean, variance = ensemble(m, REPULSION)
    assert abs(slope + mean / AREA_BIG) < 1e-5
    h = 2e-3
    curve = (ensemble(m + h, REPULSION)[0] - 2 * g0
             + ensemble(m - h, REPULSION)[0]) / h**2
    assert abs(curve / (-variance / (AREA_BIG * KT)) - 1) < 1e-3
    closed = (gamma_line(slabs["stoichiometric"], m)
              - KT / AREA * np.log1p(np.exp(-(vacancy_energy + m) / KT)))
    assert abs(ensemble(m, 0.0)[0] - closed) < 1e-9


def filled_fraction(dmu, repulsion):
    return 1 + ensemble(dmu, repulsion)[1] / (2 * REPEAT)


def dmu_at_filling(fraction, repulsion):
    return brentq(lambda m: filled_fraction(m, repulsion) - fraction, -5, 1)


half_shift = dmu_at_filling(0.5, REPULSION) - onset
assert abs(half_shift + REPULSION) < 1e-8
p_ten = oxygen_pressure(TEMP, dmu_at_filling(0.1, 0.0))
p_ninety = oxygen_pressure(TEMP, dmu_at_filling(0.9, 0.0))
assert abs(p_ninety / p_ten / 9**4 - 1) < 1e-6
rounding = gamma_line(slabs["stoichiometric"], onset) - ensemble(onset, 0.0)[0]
assert abs(rounding - KT * np.log(2) / AREA) < 1e-9

# ---- Size of neglected effects, with rough vibrational quanta ----
HW_OXIDE, HW_TIN = 0.050, 0.012
MELT_T, MELT_H = 505.0, 0.07


def thermal(modes, quantum):
    return modes * KT * np.log(1 - np.exp(-quantum / KT))


surface_shift = thermal(3, HW_OXIDE)
onset_vib = onset + surface_shift
melt_term = MELT_H * (1 - TEMP / MELT_T)
low_vib = (h_ox + thermal(9, HW_OXIDE) - thermal(3, HW_TIN) - melt_term) / 2
assert low_vib < onset_vib
bulk_vacancy = np.exp(-(3 * BOND - D_O2 / 2 + onset) / KT)
bulk_vacancy_low = np.exp(-(3 * BOND - D_O2 / 2 + low) / KT)
volume = LAT_A**2 * LAT_C / 2
pv_term = 760 * TORR * volume * 1e-27 / EV
E_SNO_GAS = 0.2       # rough formation energy of the SnO molecule
target = h_ox + thermal(9, HW_OXIDE) - onset_vib - E_SNO_GAS
p_sno = np.exp(brentq(lambda x: gas_mu(TEMP, np.exp(x), *SNO_GAS) - target,
                      -300, 150))
flux = p_sno * TORR / np.sqrt(2 * np.pi * SNO_GAS[0] * const.k * TEMP)
layer_rate = flux * AREA * 1e-18 / 2

to_si = EV * 1e18
print(f"Lattice a, c: {LAT_A}, {LAT_C} nm; oxygen parameter {O_PARAM}")
print(f"Sn-O bond, O2 bond, Sn cohesion: {BOND}, {D_O2}, {COH_SN} eV")
print(f"Temperature: {TEMP:.0f} K; kT = {KT:.4f} eV")
print(f"Area of one surface cell: {AREA:.4f} nm^2")
print(f"Bonds per SnO2 in bulk: {bulk_bonds:.0f}")
print(f"Bulk energy g_ox from free atoms: {g_ox:.2f} eV per SnO2")
print(f"Formation energy SnO2, SnO: {h_ox:.2f}, {H_SNO:.2f} eV per formula")
for name, d in slabs.items():
    print(f"{name}: N_Sn={d[0]}, N_O={d[1]}, G_slab={d[2]:.1f} eV")
    print(f"  oxygen excess {excess[name]:.3f} per nm^2")
    g = [gamma_line(d, m) for m in (low, onset, 0.0)]
    print(f"  gamma at low limit, onset, 0: {g[0]:.2f}, {g[1]:.2f}, "
          f"{g[2]:.2f} eV/nm^2")
print(f"Stoichiometric gamma: "
      f"{gamma_line(slabs['stoichiometric'], 0) * to_si:.2f} J/m^2")
print(f"Limit against Sn: dmu = {h_ox / 2:.2f} eV")
print(f"Limit against SnO: dmu = {h_ox - H_SNO:.2f} eV")
print(f"Lower bulk limit used: dmu = {low:.2f} eV")
print(f"Lower limit if SnO had -3.4 eV: {lower_bound(-3.4):.2f} eV")
print(f"Bridging-oxygen removal energy: {vacancy_energy:.2f} eV")
print(f"Onset, reduced to stoichiometric: dmu = {onset:.2f} eV")
print(f"Crossing to oxidised surface: dmu = {second_crossing:.2f} eV")
print(f"dmu of pure O2 at 760 Torr, {TEMP:.0f} K: {gas_top:.3f} eV")
print(f"Formal ideal-gas pressure for dmu=0: "
      f"{oxygen_pressure(TEMP, 0.0):.1e} Torr")
print(f"O2 pressure at lower bulk limit: {oxygen_pressure(TEMP, low):.1e} Torr")
for t in (800.0, 1000.0, 1200.0):
    print(f"O2 pressure at onset, {t:.0f} K: {oxygen_pressure(t, onset):.1e} Torr")
print(f"Pressures for 10% and 90% filling: {p_ten:.1e}, {p_ninety:.1e} Torr")
print(f"Ratio of these pressures: {p_ninety / p_ten:.0f}")
print(f"Lowering of gamma at crossing by mixing: {rounding:.3f} eV/nm^2")
print(f"Half-filling shift, repulsion {REPULSION} eV: {half_shift:.3f} eV")
print(f"Assumed quanta, oxide and tin: {HW_OXIDE}, {HW_TIN} eV")
print(f"Thermal-vibration shift of onset: {surface_shift:.3f} eV")
print(f"Onset with vibrations: {onset_vib:.3f} eV")
print(f"O2 pressure at that onset: {oxygen_pressure(TEMP, onset_vib):.1e} Torr")
print(f"Melting term of tin: {melt_term:.3f} eV per Sn")
print(f"Lower limit with vibrations and melting: {low_vib:.3f} eV")
print(f"Pressure factor for 0.3 eV energy error: {np.exp(0.6 / KT):.0f}")
print(f"Bulk vacancy fraction at onset: {bulk_vacancy:.1e}")
print(f"Bulk vacancy fraction at lower limit: {bulk_vacancy_low:.1e}")
print(f"Pressure-volume term at 760 Torr: {pv_term:.1e} eV per SnO2")
print(f"SnO vapour pressure at vibrational onset: {p_sno:.1e} Torr")
print(f"Largest SnO loss rate: {layer_rate:.1e} Sn layers per s")
print("finished without a failed check")
```

Output:

```
Lattice a, c: 0.474, 0.319 nm; oxygen parameter 0.306
Sn-O bond, O2 bond, Sn cohesion: 2.4, 5.2, 3.2 eV
Temperature: 1000 K; kT = 0.0862 eV
Area of one surface cell: 0.2138 nm^2
Bonds per SnO2 in bulk: 6
Bulk energy g_ox from free atoms: -14.40 eV per SnO2
Formation energy SnO2, SnO: -6.00, -2.90 eV per formula
reduced: N_Sn=6, N_O=10, G_slab=-72.0 eV
  oxygen excess -4.676 per nm^2
  gamma at low limit, onset, 0: 7.48, 11.22, 21.51 eV/nm^2
stoichiometric: N_Sn=6, N_O=12, G_slab=-81.6 eV
  oxygen excess 0.000 per nm^2
  gamma at low limit, onset, 0: 11.22, 11.22, 11.22 eV/nm^2
oxidised: N_Sn=6, N_O=14, G_slab=-86.4 eV
  oxygen excess 4.676 per nm^2
  gamma at low limit, onset, 0: 26.19, 22.45, 12.16 eV/nm^2
Stoichiometric gamma: 1.80 J/m^2
Limit against Sn: dmu = -3.00 eV
Limit against SnO: dmu = -3.10 eV
Lower bulk limit used: dmu = -3.00 eV
Lower limit if SnO had -3.4 eV: -2.60 eV
Bridging-oxygen removal energy: 2.20 eV
Onset, reduced to stoichiometric: dmu = -2.20 eV
Crossing to oxidised surface: dmu = 0.20 eV
dmu of pure O2 at 760 Torr, 1000 K: -1.098 eV
Formal ideal-gas pressure for dmu=0: 8.9e+13 Torr
O2 pressure at lower bulk limit: 5.2e-17 Torr
O2 pressure at onset, 800 K: 7.5e-15 Torr
O2 pressure at onset, 1000 K: 6.0e-09 Torr
O2 pressure at onset, 1200 K: 5.9e-05 Torr
Pressures for 10% and 90% filling: 7.4e-11, 4.8e-07 Torr
Ratio of these pressures: 6561
Lowering of gamma at crossing by mixing: 0.279 eV/nm^2
Half-filling shift, repulsion 0.1 eV: -0.100 eV
Assumed quanta, oxide and tin: 0.05, 0.012 eV
Thermal-vibration shift of onset: -0.212 eV
Onset with vibrations: -2.412 eV
O2 pressure at that onset: 4.4e-11 Torr
Melting term of tin: -0.069 eV per Sn
Lower limit with vibrations and melting: -3.020 eV
Pressure factor for 0.3 eV energy error: 1056
Bulk vacancy fraction at onset: 8.0e-13
Bulk vacancy fraction at lower limit: 8.6e-09
Pressure-volume term at 760 Torr: 2.3e-05 eV per SnO2
SnO vapour pressure at vibrational onset: 1.4e-07 Torr
Largest SnO loss rate: 1.4e-02 Sn layers per s
finished without a failed check
```
